# Interface segregation free energy by thermodynamic integration in a lattice gas: test program

```python
# Result under test: the free energy of moving one dopant from a bulk-like site b
# to an interface site s of an interacting lattice gas,
#   dF = F(s filled, b empty) - F(s empty, b filled)
#      = integral over lambda from 0 to 1 of <gap>_lambda,
# where gap = H(dopant at s) - H(dopant at b) for the same environment, and the
# environment is sampled with H_lambda = (1 - lambda) H_b + lambda H_s.
# Energies in eV, lengths in nm, temperature in K. pair[i, j] is the repulsion of
# dopants on sites i and j; level[i] is the energy of a dopant on site i.
# Sampled integration is compared with enumeration of all configurations.
from itertools import chain, combinations
from math import comb
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, logsumexp

temperature = 1200.0
kT = const.k * temperature / const.e
spacing = 0.8
layer_level = np.array([-0.30, -0.05, 0.0, 0.0])
w_first, w_second = 0.06, 0.03
total_dopants = 6
permittivity = 11.7          # silicon, relative
chosen_screening = 0.8


def make_lattice(side):
    """Sites of a side x side x 4 slab, periodic in the plane."""
    grid = np.indices((4, side, side)).reshape(3, -1)
    z, x, y = grid
    dx = x[:, None] - x[None, :]
    dy = y[:, None] - y[None, :]
    dx = dx - side * np.round(dx / side).astype(int)
    dy = dy - side * np.round(dy / side).astype(int)
    dz = z[:, None] - z[None, :]
    r2 = dx**2 + dy**2 + dz**2
    pair = w_first * (r2 == 1) + w_second * (r2 == 2)
    s = 0                                  # layer 0, x = 0, y = 0
    b = 2 * side * side + side + 1         # layer 2, x = 1, y = 1
    return z, dx, dy, dz, layer_level[z], pair, s, b


def all_placements(sites, number):
    """Every way to place the dopants; one column per configuration."""
    count = comb(len(sites), number)
    flat = np.fromiter(chain.from_iterable(combinations(sites, number)),
                       dtype=np.int16, count=count * number)
    return np.ascontiguousarray(flat.reshape(count, number).T)


def placement_energy(placed, level, pair):
    energy = np.zeros(placed.shape[1])
    for i in range(placed.shape[0]):
        energy += level[placed[i]]
        for j in range(i):
            energy += pair[placed[i], placed[j]]
    return energy


def enumerate_environment(level, pair, s, b, number):
    """Energy with the exchanged dopant at b, and the gap, for all environments."""
    sites = [i for i in range(len(level)) if i not in (s, b)]
    placed = all_placements(sites, number)
    energy_b = placement_energy(placed, level, pair) + level[b]
    gap = np.full(placed.shape[1], level[s] - level[b])
    for row in placed:
        energy_b += pair[b][row]
        gap += pair[s][row] - pair[b][row]
    return energy_b, gap


def free_energy(energy_b, gap, lam):
    return -kT * logsumexp(-(energy_b + lam * gap) / kT)


def exact_difference(energy_b, gap):
    return free_energy(energy_b, gap, 1.0) - free_energy(energy_b, gap, 0.0)


def gap_moments(energy_b, gap, lam):
    energy = energy_b + lam * gap
    weight = np.exp(-(energy - energy.min()) / kT)
    weight /= weight.sum()
    mean = weight @ gap
    return mean, weight @ (gap - mean)**2


def unit_gauss(order):
    x, w = np.polynomial.legendre.leggauss(order)
    return (x + 1) / 2, w / 2


def sample_gap(level, pair, s, b, number, lambdas, replicas, burn, steps, rng):
    """Metropolis averages of the gap from independent replicas at each lambda."""
    sites = np.array([i for i in range(len(level)) if i not in (s, b)])
    lam = np.repeat(lambdas, replicas)
    size = len(lam)
    rows = np.arange(size)
    order = np.argsort(rng.random((size, len(sites))), axis=1)
    placed = sites[order[:, :number]]
    jump = pair[s] - pair[b]
    base = level + pair[b]
    gap = level[s] - level[b] + jump[placed].sum(axis=1)
    total = np.zeros(size)
    accepted = 0
    for step in range(burn + steps):
        which = rng.integers(number, size=size)
        new = sites[rng.integers(len(sites), size=size)]
        old = placed[rows, which]
        gap_change = jump[new] - jump[old]
        change = base[new] - base[old] + lam * gap_change - pair[new, old]
        change += (pair[new[:, None], placed] - pair[old[:, None], placed]).sum(axis=1)
        vacant = (placed != new[:, None]).all(axis=1)
        accept = vacant & (rng.random(size) < np.exp(-np.maximum(change, 0) / kT))
        placed[rows, which] = np.where(accept, new, old)
        gap += accept * gap_change
        if step >= burn:
            total += gap
            accepted += accept.sum()
    means = (total / steps).reshape(len(lambdas), replicas)
    error = means.std(axis=1, ddof=1) / np.sqrt(replicas)
    return means.mean(axis=1), error, accepted / (steps * size)


# ---- exact results for the small cell
z, dx, dy, dz, level, pair, s, b = make_lattice(3)
n_sites = len(level)
energy_b, gap = enumerate_environment(level, pair, s, b, total_dopants - 1)
dF_exact = exact_difference(energy_b, gap)

# whole ensemble, no dopant singled out
placed = all_placements(range(n_sites), total_dopants)
energy = placement_energy(placed, level, pair)
prob = np.exp(-(energy - energy.min()) / kT)
prob /= prob.sum()
at_s = (placed == s).any(axis=0)
at_b = (placed == b).any(axis=0)
p_s_only, p_b_only = prob[at_s & ~at_b].sum(), prob[at_b & ~at_s].sum()
p_both = prob[at_s & at_b].sum()
dF_ensemble = -kT * np.log(p_s_only / p_b_only)
assert abs(dF_ensemble - dF_exact) < 1e-9
x_s, x_b = prob[at_s].sum(), prob[at_b].sum()
dF_odds = -kT * np.log(x_s * (1 - x_b) / ((1 - x_s) * x_b))
site_filling = sum(np.bincount(row, weights=prob, minlength=n_sites) for row in placed)
layer_filling = np.array([site_filling[z == k].mean() for k in range(4)])
assert abs(site_filling.sum() - total_dopants) < 1e-9
n_whole = placed.shape[1]
del placed, energy, prob, at_s, at_b

# slope and curvature of the free energy along the path
h = 1e-3
for lam in (0.2, 0.7):
    mean, variance = gap_moments(energy_b, gap, lam)
    slope = (free_energy(energy_b, gap, lam + h)
             - free_energy(energy_b, gap, lam - h)) / (2 * h)
    bend = (gap_moments(energy_b, gap, lam + h)[0]
            - gap_moments(energy_b, gap, lam - h)[0]) / (2 * h)
    assert abs(slope - mean) < 1e-7
    assert abs(bend + variance / kT) < 1e-6
gap_start, var_start = gap_moments(energy_b, gap, 0.0)
gap_end, var_end = gap_moments(energy_b, gap, 1.0)
assert gap_end < dF_exact < gap_start

quadrature_error = []
for order in (1, 2, 3):
    nodes, weights = unit_gauss(order)
    value = sum(w * gap_moments(energy_b, gap, x)[0] for x, w in zip(nodes, weights))
    quadrature_error.append(value - dF_exact)
assert abs(quadrature_error[2]) < 1e-5

# ---- thermodynamic integration by sampling
rng = np.random.default_rng(12345)
nodes, weights = unit_gauss(3)
replicas, burn, steps = 1500, 500, 1500
mc_mean, mc_error, acceptance = sample_gap(level, pair, s, b, total_dopants - 1,
                                           nodes, replicas, burn, steps, rng)
exact_mean = np.array([gap_moments(energy_b, gap, x)[0] for x in nodes])
dF_mc = weights @ mc_mean
dF_mc_error = np.sqrt(np.sum((weights * mc_error)**2))
assert np.all(np.abs(mc_mean - exact_mean) < 4 * mc_error)
assert abs(dF_mc - dF_exact) < 4 * dF_mc_error and dF_mc_error < 1e-3

# ---- dependence on filling
dF_filling = [exact_difference(*enumerate_environment(level, pair, s, b, k - 1))
              for k in range(1, total_dopants + 1)]
assert abs(dF_filling[0] - (level[s] - level[b])) < 1e-12
assert dF_filling[-1] > dF_filling[0]

# ---- larger cell at the same mean filling
_, _, _, _, level_big, pair_big, s_big, b_big = make_lattice(6)
big_mean, big_error, _ = sample_gap(level_big, pair_big, s_big, b_big,
                                    4 * total_dopants - 1, nodes, 200, 2000, 4000, rng)
dF_big = weights @ big_mean
dF_big_error = np.sqrt(np.sum((weights * big_error)**2))
assert dF_big_error < 3e-3

# ---- neglected effects
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9   # eV nm


def screened(r, length):
    return coulomb / r * np.exp(-r / length)


def screened_sum(height, length, skip_r2):
    """Screened repulsion summed over periodic copies, for r^2 > skip_r2 spacings^2."""
    total = np.zeros_like(pair)
    for p in range(-3, 4):
        for q in range(-3, 4):
            r2 = (dx + 3 * p)**2 + (dy + 3 * q)**2 + height**2
            r = spacing * np.sqrt(np.maximum(r2, 1))
            total += np.where(r2 > skip_r2, screened(r, length), 0.0)
    np.fill_diagonal(total, 0.0)      # own copies and own mirror: in the site energy
    return total


def difference_with(new_pair):
    return exact_difference(*enumerate_environment(level, new_pair, s, b,
                                                   total_dopants - 1))


pair_tail = pair + screened_sum(dz, chosen_screening, 2)
mirror_height = z[:, None] + z[None, :] + 1     # metal plane half a spacing below layer 0
pair_mirror = pair_tail - screened_sum(mirror_height, chosen_screening, 0)
dF_tail, dF_mirror = difference_with(pair_tail), difference_with(pair_mirror)

density = total_dopants / (n_sites * (spacing * 1e-9)**3)              # per m^3
mass = 1.08 * const.m_e                                               # rough
band_density = 2 * (2 * np.pi * mass * const.k * temperature / const.h**2)**1.5


def fermi_half(eta):
    return 2 / np.sqrt(np.pi) * quad(lambda u: 2 * u * u * expit(eta - u * u), 0, 9)[0]


def fermi_half_slope(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda u: 2 * u * u * expit(eta - u * u) * expit(u * u - eta), 0, 9)[0]


eta = brentq(lambda t: fermi_half(t) - density / band_density, -10, 20)
slope_check = (fermi_half(eta + 1e-3) - fermi_half(eta - 1e-3)) / 2e-3
assert abs(slope_check - fermi_half_slope(eta)) < 1e-5
eps = const.epsilon_0 * permittivity
gas_screening = 1e9 * np.sqrt(eps * kT / (const.e * band_density * fermi_half_slope(eta)))
dF_gas = difference_with(screened_sum(dz, gas_screening, 0))

bending = 0.5                                                         # V, rough
depletion = 1e9 * np.sqrt(2 * eps * bending / (const.e * density))


def ion_energy(height):
    return -bending * max(0.0, 1 - height / depletion)**2


d = 0.01
curvature = (ion_energy(0.4 + d) - 2 * ion_energy(0.4) + ion_energy(0.4 - d)) / (d * 1e-9)**2
assert abs(curvature * eps / (-const.e * density) - 1) < 1e-6
ion_s, ion_b = ion_energy(0.5 * spacing), ion_energy(2.5 * spacing)

close_pair = screened(spacing / 2, chosen_screening)
double_ratio = 0.5 * layer_filling[0] / (1 - layer_filling[0]) * np.exp(-close_pair / kT)

anneal_time, diff_prefactor, diff_barrier = 60.0, 10.0, 4.0           # s, cm2/s, eV; rough


def diffusion_length(T):
    rate = diff_prefactor * np.exp(-diff_barrier * const.e / (const.k * T))
    return 1e7 * np.sqrt(2 * rate * anneal_time)


# ---- output
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV, spacing {spacing} nm")
print("site energies by layer (eV):", layer_level)
print(f"pair repulsion, 1st and 2nd neighbours: {w_first}, {w_second} eV")
print(f"sites {n_sites}, dopants {total_dopants}, mean density {density*1e-6:.3e} cm^-3")
print(f"environments enumerated: {len(gap)}; whole ensemble: {n_whole}")
print(f"dF, enumeration of environments: {dF_exact:.6f} eV = {dF_exact/kT:.3f} kT")
print(f"dF, untagged whole ensemble:     {dF_ensemble:.6f} eV")
print(f"P(s only) {p_s_only:.5f}, P(b only) {p_b_only:.5f}, P(both) {p_both:.5f}")
print(f"single-site fillings: x_s {x_s:.5f}, x_b {x_b:.5f}, product {x_s*x_b:.5f}")
print(f"Langmuir-McLean odds estimate: {dF_odds:.6f} eV")
print("layer fillings:", np.round(layer_filling, 4))
print(f"density in layer 0: {layer_filling[0]/(spacing*1e-7)**3:.3e} cm^-3")
print(f"mean gap at lambda=0: {gap_start:.6f} eV, st. dev. {np.sqrt(var_start):.5f} eV")
print(f"mean gap at lambda=1: {gap_end:.6f} eV, st. dev. {np.sqrt(var_end):.5f} eV")
for order, err in zip((1, 2, 3), quadrature_error):
    print(f"quadrature error, {order} node(s): {err:.2e} eV")
print(f"replicas per node {replicas}, burn-in {burn}, production {steps} trial moves")
print(f"accepted fraction of trial moves: {acceptance:.3f}")
for x, w, m, e, t in zip(nodes, weights, mc_mean, mc_error, exact_mean):
    print(f"lambda {x:.5f} weight {w:.5f}: sampled {m:.5f} +- {e:.5f}, exact {t:.5f} eV")
print(f"dF, sampled integration: {dF_mc:.5f} +- {dF_mc_error:.5f} eV")
print(f"sampled minus exact: {1e3*(dF_mc-dF_exact):.3f} meV")
for k, value in enumerate(dF_filling, 1):
    print(f"dF with {k} dopant(s) in the cell: {value:.5f} eV")
print(f"dF, 6x6x4 cell, {4*total_dopants} dopants: {dF_big:.5f} +- {dF_big_error:.5f} eV")
print(f"screened Coulomb at 1st, 2nd neighbours (length {chosen_screening} nm): "
      f"{screened(spacing, chosen_screening):.4f}, "
      f"{screened(spacing*2**0.5, chosen_screening):.4f} eV")
print(f"dF with Coulomb tail: {dF_tail:.5f} eV")
print(f"dF with tail and mirror charges of other dopants: {dF_mirror:.5f} eV")
print(f"electron density / band density of states: {density/band_density:.3f}")
print(f"Thomas-Fermi screening length at mean density: {gas_screening:.3f} nm")
print(f"dF with that screening, all pairs: {dF_gas:.5f} eV")
print(f"band bending {bending} V (rough): depletion width {depletion:.3f} nm")
print(f"donor-ion energy from bending at s, b (uniform doping, full depletion): {ion_s:.4f}, {ion_b:.4f} eV")
print(f"kT ln 2 (host positions halved): {kT*np.log(2):.4f} eV")
print(f"pair energy at half a spacing: {close_pair:.4f} eV")
print(f"double / single occupation in layer 0: {double_ratio:.4f}")
print(f"rough diffusion inputs (intrinsic silicon): {diff_prefactor} cm^2/s, {diff_barrier} eV, {anneal_time} s")
print(f"intrinsic diffusion length at 1200 K: {diffusion_length(1200.0):.3f} nm")
print(f"intrinsic diffusion length at 800 K: {diffusion_length(800.0):.2e} nm")
print("tests ok")
```

Running it gives:

```
temperature 1200 K, kT 0.10341 eV, spacing 0.8 nm
site energies by layer (eV): [-0.3  -0.05  0.    0.  ]
pair repulsion, 1st and 2nd neighbours: 0.06, 0.03 eV
sites 36, dopants 6, mean density 3.255e+20 cm^-3
environments enumerated: 278256; whole ensemble: 1947792
dF, enumeration of environments: -0.199893 eV = -1.933 kT
dF, untagged whole ensemble:     -0.199893 eV
P(s only) 0.37053, P(b only) 0.05362, P(both) 0.03183
single-site fillings: x_s 0.40236, x_b 0.08544, product 0.03438
Langmuir-McLean odds estimate: -0.204223 eV
layer fillings: [0.4024 0.0848 0.0854 0.0941]
density in layer 0: 7.859e+20 cm^-3
mean gap at lambda=0: -0.177947 eV, st. dev. 0.06547 eV
mean gap at lambda=1: -0.222976 eV, st. dev. 0.07064 eV
quadrature error, 1 node(s): 2.85e-04 eV
quadrature error, 2 node(s): -3.76e-07 eV
quadrature error, 3 node(s): 4.31e-10 eV
replicas per node 1500, burn-in 500, production 1500 trial moves
accepted fraction of trial moves: 0.419
lambda 0.11270 weight 0.27778: sampled -0.18237 +- 0.00020, exact -0.18267 eV
lambda 0.50000 weight 0.44444: sampled -0.19970 +- 0.00020, exact -0.19961 eV
lambda 0.88730 weight 0.27778: sampled -0.21746 +- 0.00019, exact -0.21757 eV
dF, sampled integration: -0.19982 +- 0.00012 eV
sampled minus exact: 0.073 meV
dF with 1 dopant(s) in the cell: -0.30000 eV
dF with 2 dopant(s) in the cell: -0.26738 eV
dF with 3 dopant(s) in the cell: -0.24164 eV
dF with 4 dopant(s) in the cell: -0.22283 eV
dF with 5 dopant(s) in the cell: -0.20943 eV
dF with 6 dopant(s) in the cell: -0.19989 eV
dF, 6x6x4 cell, 24 dopants: -0.20128 +- 0.00047 eV
screened Coulomb at 1st, 2nd neighbours (length 0.8 nm): 0.0566, 0.0264 eV
dF with Coulomb tail: -0.20621 eV
dF with tail and mirror charges of other dopants: -0.27458 eV
electron density / band density of states: 1.445
Thomas-Fermi screening length at mean density: 0.553 nm
dF with that screening, all pairs: -0.23305 eV
band bending 0.5 V (rough): depletion width 1.409 nm
donor-ion energy from bending at s, b (uniform doping, full depletion): -0.2565, -0.0000 eV
kT ln 2 (host positions halved): 0.0717 eV
pair energy at half a spacing: 0.1866 eV
double / single occupation in layer 0: 0.0554
rough diffusion inputs (intrinsic silicon): 10.0 cm^2/s, 4.0 eV, 60.0 s
intrinsic diffusion length at 1200 K: 1.380 nm
intrinsic diffusion length at 800 K: 8.71e-05 nm
tests ok
```
